# Schrieffer–Wolff transformation of a single-level dot with two leads

## 1. Result and setting

A quantum dot has one spin-degenerate level \(\varepsilon_d\) and a repulsion \(U\) between two electrons on it. Leads \(\alpha=L,R\) contain non-interacting electrons. The Hamiltonian is \(H=H_0+H_V\), with

\[
H_0=\sum_{a\sigma}\varepsilon_a c^\dagger_{a\sigma}c_{a\sigma}+\varepsilon_d n_d+U n_\uparrow n_\downarrow,\qquad
H_V=\sum_{a\sigma}\left(V_a c^\dagger_{a\sigma}d_\sigma+V_a^* d^\dagger_\sigma c_{a\sigma}\right).
\]

The label \(a=(\alpha,k)\) names a lead and an orbital in it, \(n_\sigma=d^\dagger_\sigma d_\sigma\) and \(n_d=n_\uparrow+n_\downarrow\). Energies are measured from the common Fermi level. The dot holds one electron, so \(\varepsilon_d<0<\varepsilon_d+U\). Removing it costs \(|\varepsilon_d|\) and adding a second costs \(\varepsilon_d+U\). Both costs must be large compared with the level width, the temperature and any bias. The lead electrons described must also lie many level widths away from \(\varepsilon_d\) and \(\varepsilon_d+U\), where the denominators below vanish. In a wide band the result therefore applies to electrons near the Fermi level, not to the whole band.

To second order in \(V\), and up to a constant, the singly occupied dot is described by

\[
H_{\rm eff}=\sum_a\varepsilon_a c_a^\dagger c_a+\sum_{ab}J_{ab}\,\mathbf S\cdot\mathbf s_{ab}+\sum_{ab}W_{ab}\,c^\dagger_a c_b .
\]

Here \(c_a^\dagger c_b\) is summed over spin, \(\mathbf S\) is the dot spin and \(\mathbf s_{ab}=\frac12\sum_{\sigma\sigma'}c^\dagger_{a\sigma}\boldsymbol\sigma_{\sigma\sigma'}c_{b\sigma'}\). For electrons at the Fermi level,

\[
J_{\alpha\alpha'}=2V_\alpha V^*_{\alpha'}\left[\frac1{|\varepsilon_d|}+\frac1{\varepsilon_d+U}\right],\qquad
W_{\alpha\alpha'}=\frac{V_\alpha V^*_{\alpha'}}2\left[\frac1{|\varepsilon_d|}-\frac1{\varepsilon_d+U}\right].
\]

The \(2\times2\) matrix \(J\) is a number times \(V_\alpha V^*_{\alpha'}\), so it has rank one. The matrix \(W\) vanishes at the particle-hole symmetric point \(\varepsilon_d=-U/2\). The first statement holds at any common energy but in general fails for unequal energies. At a common energy the second holds only at the Fermi level. Section 5 shows both.

## 2. The generator

We seek an anti-Hermitian \(S\), of first order in \(V\), that removes \(H_V\) from the rotated Hamiltonian

\[
e^SHe^{-S}=H_0+H_V+[S,H_0]+[S,H_V]+\tfrac12[S,[S,H_0]]+\dots
\]

The first-order terms cancel if \([S,H_0]=-H_V\). The double commutator is then \(-\frac12[S,H_V]\), which leaves

\[
e^SHe^{-S}=H_0+\tfrac12[S,H_V]+O(V^3).
\]

To find \(S\), note that \(c^\dagger_{a\sigma}d_\sigma\) changes the energy \(H_0\) by \(\varepsilon_a-\varepsilon_d\) if the other spin state of the dot is empty, and by \(\varepsilon_a-\varepsilon_d-U\) if it is filled. Let

\[
X=\sum_{a\sigma}V_a\left[\frac{1-n_{-\sigma}}{\varepsilon_a-\varepsilon_d}+\frac{n_{-\sigma}}{\varepsilon_a-\varepsilon_d-U}\right]c^\dagger_{a\sigma}d_\sigma,\qquad S=X-X^\dagger .
\]

The commutator with \(H_0\) multiplies each term by its energy change, which cancels the denominator. With \(Y=\sum_{a\sigma}V_ac^\dagger_{a\sigma}d_\sigma\) this gives \([H_0,X]=Y\), and by conjugation \([H_0,X^\dagger]=-Y^\dagger\). Hence \([S,H_0]=-Y-Y^\dagger=-H_V\), as required.

Both \(S\) and \(H_V\) change \(n_d\) by one. Terms of odd order therefore cannot connect two singly occupied states, and the first correction within this space is of order \(V^4\).

## 3. Projection on one electron

Insert \(S=X-X^\dagger\) and \(H_V=Y+Y^\dagger\). The products \(XY\) and \(X^\dagger Y^\dagger\) change \(n_d\) by two and drop out. The rest is

\[
\tfrac12[S,H_V]\to\tfrac12\left(XY^\dagger+YX^\dagger\right)-\tfrac12\left(Y^\dagger X+X^\dagger Y\right).
\]

In the first bracket the dot is first filled and then emptied by one electron, so the intermediate state is doubly occupied. The operator \(X\) or \(X^\dagger\) supplies a denominator \(\varepsilon_a-\varepsilon_d-U\) or \(\varepsilon_b-\varepsilon_d-U\). In the second bracket the intermediate dot is empty, with denominators \(\varepsilon_a-\varepsilon_d\) or \(\varepsilon_b-\varepsilon_d\). Define the averages

\[
A=\frac12\left[\frac1{\varepsilon_a-\varepsilon_d}+\frac1{\varepsilon_b-\varepsilon_d}\right],\quad
B=\frac12\left[\frac1{\varepsilon_d+U-\varepsilon_a}+\frac1{\varepsilon_d+U-\varepsilon_b}\right].
\]

Then

\[
H_2=-\sum_{ab\sigma\sigma'}V_aV_b^*\left[A\,d^\dagger_{\sigma'}c_{b\sigma'}c^\dagger_{a\sigma}d_\sigma+B\,c^\dagger_{a\sigma}d_\sigma d^\dagger_{\sigma'}c_{b\sigma'}\right].
\]

Both routes carry a minus sign, since a virtual excitation lowers the energy. The order of the operators now produces the difference between them.

For the empty-dot route use \(c_{b\sigma'}c^\dagger_{a\sigma}=\delta_{ab}\delta_{\sigma\sigma'}-c^\dagger_{a\sigma}c_{b\sigma'}\). A dot operator passes a pair of lead operators without a sign, so

\[
-d^\dagger_{\sigma'}c_{b\sigma'}c^\dagger_{a\sigma}d_\sigma=-\delta_{ab}\delta_{\sigma\sigma'}n_\sigma+c^\dagger_{a\sigma}c_{b\sigma'}d^\dagger_{\sigma'}d_\sigma .
\]

For the doubly occupied route, \(d_\sigma d^\dagger_{\sigma'}=\delta_{\sigma\sigma'}-d^\dagger_{\sigma'}d_\sigma\) gives

\[
-c^\dagger_{a\sigma}d_\sigma d^\dagger_{\sigma'}c_{b\sigma'}=-\delta_{\sigma\sigma'}c^\dagger_{a\sigma}c_{b\sigma}+c^\dagger_{a\sigma}c_{b\sigma'}d^\dagger_{\sigma'}d_\sigma .
\]

With \(n_d=1\), the sum is

\[
H_2=-\sum_a\frac{|V_a|^2}{\varepsilon_a-\varepsilon_d}+\sum_{ab}V_aV_b^*\left[(A+B)\sum_{\sigma\sigma'}c^\dagger_{a\sigma}c_{b\sigma'}d^\dagger_{\sigma'}d_\sigma-B\,c_a^\dagger c_b\right].
\]

## 4. Separating spin and potential

The Pauli matrices satisfy

\[
\sum_i\sigma^i_{\sigma\sigma'}\sigma^i_{\tau\tau'}=2\delta_{\sigma\tau'}\delta_{\sigma'\tau}-\delta_{\sigma\sigma'}\delta_{\tau\tau'} .
\]

Multiply by \(c^\dagger_{a\sigma}c_{b\sigma'}d^\dagger_\tau d_{\tau'}\) and sum over spins. Each spin operator contains a factor \(\frac12\), so the left side is \(4\,\mathbf S\cdot\mathbf s_{ab}\). With \(n_d=1\),

\[
\sum_{\sigma\sigma'}c^\dagger_{a\sigma}c_{b\sigma'}d^\dagger_{\sigma'}d_\sigma=2\,\mathbf S\cdot\mathbf s_{ab}+\tfrac12c_a^\dagger c_b .
\]

The coefficient of \(c_a^\dagger c_b\) becomes \(\frac12(A+B)-B=\frac12(A-B)\). Therefore

\[
J_{ab}=2V_aV_b^*(A+B),\qquad W_{ab}=\tfrac12V_aV_b^*(A-B).
\]

At the Fermi level \(A=1/|\varepsilon_d|\) and \(B=1/(\varepsilon_d+U)\), which gives the formulas of section 1. The two routes add in the exchange, which is antiferromagnetic in the coupled mode, and subtract in the potential. Their ratio is

\[
\frac{W_{\alpha\alpha'}}{J_{\alpha\alpha'}}=\frac14\,\frac{A-B}{A+B}=\frac{2\varepsilon_d+U}{4U}.
\]

At \(\varepsilon_d=-U/2\) this is zero, and \(J_{\alpha\alpha'}=8V_\alpha V^*_{\alpha'}/U\). In the opposite limit \(U\to\infty\) at fixed \(\varepsilon_d\), the doubly occupied route closes and \(W/J\to\frac14\).

**A check by hand.** Take one lead orbital at zero energy with one electron in it, and a real coupling \(V\). The triplet energy shift is the constant plus \(W+J/4\), that is \(V^2[-A+\frac12(A-B)+\frac12(A+B)]=0\). This is right, because the Pauli principle forbids either electron to hop. The singlet shift is the constant plus \(W-3J/4\), or \(-2V^2(A+B)\). This is also right: the singlet reaches each of the two charge states with amplitude \(\sqrt2\,V\).

## 5. What rank one means

Write \(\mathbf v=(V_L,V_R)^T\). At a common energy \(J=g\,\mathbf v\mathbf v^\dagger\), with \(g=2(A+B)\). Multiplying by \(\mathbf v\) gives the eigenvalue \(g(|V_L|^2+|V_R|^2)=J_{LL}+J_{RR}\). A vector orthogonal to \(\mathbf v\) gives zero. Equivalently, \(J_{LR}J_{RL}=J_{LL}J_{RR}\).

The spin thus couples to the single mode

\[
c_+=\frac{V_L^*c_L+V_R^*c_R}{\sqrt{|V_L|^2+|V_R|^2}} .
\]

If the two leads have identical band energies, this holds beyond second order. For each \(k\) the rotation to \(c_+\) and the orthogonal mode \(c_-\) leaves the lead energy unchanged, while \(H_V\) contains \(c_+\) alone. The mode \(c_-\) is then free in the original Hamiltonian.

**Unequal energies.** Let \(h(\varepsilon)=1/(\varepsilon-\varepsilon_d)+1/(\varepsilon_d+U-\varepsilon)\). Since \(A+B=\frac12(h_a+h_b)\), the exchange is \(J_{ab}=V_aV_b^*(h_a+h_b)\). For one orbital in each lead,

\[
\det J=|V_LV_R|^2\left[4h_Lh_R-(h_L+h_R)^2\right]=-|V_LV_R|^2(h_L-h_R)^2 .
\]

This is non-zero if \(h_L\ne h_R\), so the exchange over states of different energy in general has rank two. Rank two does not by itself mean a second channel. If the leads have identical bands, \(c_-\) still drops out at every energy, and the exchange merely depends on energy within the \(c_+\) modes. Replacing it by one constant \(J\) is justified when \(h\) varies little over the energies involved.

**Potential scattering off the Fermi level.** At \(\varepsilon_d=-U/2\) an energy \(\varepsilon\) contributes to \(A-B\) the amount

\[
\frac12\left[\frac1{U/2+\varepsilon}-\frac1{U/2-\varepsilon}\right]=-\frac{\varepsilon}{U^2/4-\varepsilon^2}.
\]

For small energies this gives \(W_{ab}\approx-2V_aV_b^*(\varepsilon_a+\varepsilon_b)/U^2\). The cancellation is complete when \(\varepsilon_a+\varepsilon_b=0\), and so in particular at the Fermi level. For two electrons at a common energy \(\varepsilon\), it fails linearly in \(\varepsilon\).

## 6. The next order, in a solvable case

Take again one lead orbital at zero energy and \(\varepsilon_d=-U/2\). With the lead empty, the dot state at \(-U/2\) couples to a lead state at \(0\) with amplitude \(V\). With two electrons the triplet stays at \(-U/2\). The singlet couples with amplitude \(\sqrt2\,V\) to each of two states at zero energy, hence with \(2V\) to their normalized sum. The lower energies are

\[
E_1=-\frac U4-\sqrt{\frac{U^2}{16}+V^2},\quad E_T=-\frac U2,\quad
E_S=-\frac U4-\sqrt{\frac{U^2}{16}+4V^2}.
\]

Expanding the roots to order \(V^4\),

\[
J=E_T-E_S=\frac{8V^2}U-\frac{128V^4}{U^3}+\dots,\qquad
W=\frac{3E_T+E_S}4-E_1=\frac{24V^4}{U^3}+\dots
\]

The terms \(-2V^2/U\) and \(+2V^2/U\) cancel in \(W\), but a fourth-order part remains. This part is measured from an empty lead. With two electrons in the lead orbital, the dot state at \(-U/2\) couples with amplitude \(V\) to one state at zero energy, so the energy is \(E_1\) again. Averaged over spin, the energy relative to the empty lead is therefore \(W(n_{c\uparrow}+n_{c\downarrow})-2W\,n_{c\uparrow}n_{c\downarrow}\), where \(n_{c\sigma}\) counts the lead electrons. The fourth-order potential comes with an attraction between lead electrons. In a half-filled lead, with \(\langle n_{c\sigma}\rangle=\frac12\), the mean potential felt by an electron of either spin is \(W-2W\cdot\frac12=0\), as particle-hole symmetry requires.

Exact diagonalization with two lead orbitals at zero energy, \(U=2\), \(|V_L|=0.036\) and \(|V_R|=0.024\) in arbitrary units agrees. When both couplings are halved, \(J\) falls by 3.978 and \(W\) by 15.78, close to the factors 4 and 16 of the leading terms. The smaller singular value of the exact exchange matrix is zero to rounding.

## 7. Worked example

Take \(U=2\) meV, and widths \(\Gamma_L=0.15\) meV and \(\Gamma_R=0.05\) meV, defined by \(\Gamma_\alpha=2\pi\rho_\alpha|V_\alpha|^2\), where \(\rho_\alpha\) is the density of states per spin. The temperature is 0.3 K, or \(kT=0.0259\) meV. The couplings are taken real and positive.

Scattering depends on the dimensionless matrix \(j_{\alpha\alpha'}=\sqrt{\rho_\alpha\rho_{\alpha'}}\,J_{\alpha\alpha'}\), which is still an outer product. At \(\varepsilon_d=-1\) meV,

\[
j_{\alpha\alpha'}=\frac{\sqrt{\Gamma_\alpha\Gamma_{\alpha'}}}{2\pi}\;2\left(\frac1{1}+\frac1{1}\right)\ {\rm meV}^{-1}.
\]

This gives \(j_{LL}=4(0.15)/2\pi=0.0955\), \(j_{RR}=0.0318\) and \(j_{LR}=0.0551\). The product of the diagonal elements equals \(j_{LR}^2=0.00304\). The eigenvalues are \(j=0.127\) and zero, and the coupled mode has amplitudes 0.866 on the left and 0.500 on the right. The potential scattering is zero.

Now move the level by 0.4 meV either way, with \(U\) and the widths held fixed. The charge costs become 0.6 and 1.4 meV. The trace of \(j\) rises to

\[
\frac{0.2}{2\pi}\,2\left(\frac1{0.6}+\frac1{1.4}\right)=0.152 .
\]

The potential scattering has trace \(-0.0152\) at \(\varepsilon_d=-1.4\) meV and \(+0.0152\) at \(-0.6\) meV, so \(W/J=\mp0.10\). It changes sign at the symmetric point, where the exchange is smallest.

## 8. Size of what is left out

**Charge fluctuations.** First-order perturbation theory admixes an empty dot with amplitude \(V_a/(\varepsilon_a-\varepsilon_d)\) in modulus, and a doubly occupied dot similarly. For a dot spin up, an up electron can leave into an empty lead state, or a down electron can enter from a filled one. In wide flat bands at zero temperature the total weight is

\[
P=\frac{\Gamma_L+\Gamma_R}{2\pi}\left[\int_0^\infty\frac{d\varepsilon}{(\varepsilon-\varepsilon_d)^2}+\int_{-\infty}^0\frac{d\varepsilon}{(\varepsilon_d+U-\varepsilon)^2}\right]=\frac j2 .
\]

Here this lowest-order value is \(P=0.064\). Higher orders in \(\Gamma/U\) raise it to about 0.07, so the dot is singly occupied to about 93%.

**Thermal energies.** For \(\varepsilon_a=\varepsilon_b=kT\) at the symmetric point, section 5 gives \(W/J\approx-kT/2U=-0.0065\). This is negligible here.

**The Kondo logarithm.** The exchange itself must be treated beyond first order. Consider an electron at the Fermi level scattered twice in the coupled mode, with a constant exchange \(J\) in that mode. Through an empty state at \(\varepsilon>0\), the spin factor is \((\mathbf S\cdot\mathbf s)^2=\frac3{16}-\frac12\mathbf S\cdot\mathbf s\) and the denominator is \(-\varepsilon\). Through a filled state, the filled electron leaves first and the incoming one replaces it. This reverses the order of the dot spin operators. Because \(S_jS_i=\frac12\delta_{ij}-S_iS_j\), the factor becomes \(\frac38-(\mathbf S\cdot\mathbf s)^2=\frac3{16}+\frac12\mathbf S\cdot\mathbf s\). The denominator is \(-|\varepsilon|\), and exchanging the electrons adds another minus sign. The \(\mathbf S\cdot\mathbf s\) parts add, while the constants cancel in a symmetric band. With thermal occupations and a cutoff \(D\gg kT\),

\[
\frac{\delta J}J=j\int_0^D\frac{d\varepsilon}{\varepsilon}\tanh\frac{\varepsilon}{2kT}\approx j\ln\frac{2e^{\gamma}D}{\pi kT},
\]

where \(\gamma\) is Euler's constant. We set \(D=1\) meV, the charge cost. A constant exchange is only a rough model in the upper part of this range: by section 5, the exchange between the Fermi level and an energy \(\varepsilon\) is 17% larger at \(\varepsilon=0.5\) meV, and the second-order formula diverges at 1 meV. The logarithm is 3.78 and the correction is \(0.127\times3.78=0.48\) of \(J\). The transformation thus gives the starting coupling, not the full scattering strength at 0.3 K. The correction would reach one near 5 mK. That marks the failure of this expansion in order of magnitude only, since the estimate is exponentially sensitive to \(j\) and proportional to the chosen \(D\). It is not the Kondo temperature of the Anderson model, which lies lower: Haldane's formula \(\frac12\sqrt{\Gamma U}\,e^{-\pi U/4\Gamma}\), with \(\Gamma=\Gamma_L+\Gamma_R\), gives about 1.4 mK here.

**A second level.** Let an empty level at \(\varepsilon_2\) have couplings \(V'_\alpha\), the same repulsion \(U\) with the first electron, and a Hund term \(-K\,\mathbf S\cdot\mathbf S_2\). A lead electron visiting it costs \(\Delta_T=\varepsilon_2+U-K/4\) in the triplet and \(\Delta_S=\varepsilon_2+U+3K/4\) in the singlet. The energy shifts are \(-V'_\alpha V'^*_{\alpha'}/\Delta_{T,S}\). As in section 6, the exchange is the triplet minus the singlet shift, and the potential is their average with weights \(\frac34\) and \(\frac14\):

\[
J'_{\alpha\alpha'}=-V'_\alpha V'^*_{\alpha'}\left(\frac1{\Delta_T}-\frac1{\Delta_S}\right),\qquad
W'_{\alpha\alpha'}=-\frac{V'_\alpha V'^*_{\alpha'}}4\left(\frac3{\Delta_T}+\frac1{\Delta_S}\right).
\]

If \(V'\) is not parallel to \(V\), the total exchange has rank two for \(K\neq0\). The two potential terms are then independent matrices, so no value of \(\varepsilon_d\) that leaves \(W'\) non-zero can make their sum vanish.

Take \(\varepsilon_2-\varepsilon_d=0.5\) meV, \(K=0.1\) meV, and equal coupling strengths with the opposite sign on the right. At \(\varepsilon_d=-1\) meV the costs are 1.475 and 1.575 meV. The eigenvalues of the dimensionless exchange become 0.127 and \(-0.001\), so one channel still dominates. The potential scattering, however, is no longer zero: its non-zero eigenvalue is \(-0.021\), or 17% of \(j\) in size.

## 9. Comparison with a real device

The parameters are rough values for a small gate-defined semiconductor dot in a cryostat, where charging energies of about a meV and gate-tunable widths are typical. The chosen \(\Gamma/U=0.1\) is on the weak side for Kondo physics: the 5 mK scale lies below the electron temperatures, roughly tens of mK, usual in such experiments. For the potential scattering, the assumption of a single level needs care. With the level spacing and the weak Hund exchange assumed above, a second level changes the second exchange eigenvalue by only 0.001, but shifts the potential scattering from zero to \(-0.021\). Setting the gate midway between the two charge transitions therefore makes second-order potential scattering at the Fermi level small if other levels are weakly coupled or many times \(U\) away. The distance needed is large: for one empty level at spacing \(\delta\), with equal coupling strengths and small \(K\), section 8 gives a ratio to the exchange of about \(U/[8(\delta+U/2)]\) in size, which falls to 1% only at \(\delta=12U\). This holds for a single empty level. A filled level below contributes with the opposite sign. For \(K=0\), one at the mirror position with the same couplings as the empty level cancels its potential scattering completely, while one with the opposite relative sign between the leads leaves eigenvalues \(\pm0.018\) at spacing 0.5 meV. In a real dot, with levels on both sides, the size and sign of the net term therefore depend on the spectrum and the couplings. The numerical output follows.

## Values computed for the example and the checks

```
SMALL TEST MODELS (arbitrary energy units)
generator condition, largest error: 2.8e-17
commutator minus final operator, largest: 6.9e-18
error fall on halving V, exchange: 15.72
error fall on halving V, potential: 15.60
symmetric point, fall of exact J on halving V: 3.978
symmetric point, fall of exact W on halving V: 15.78
exact J, ratio of singular values: 3.3e-15
det J at unequal energies, commutator: -9.2173e-06
det J at unequal energies, formula: -9.2173e-06
charge-state weight, exact: 1.3293e-03
charge-state weight, second order: 1.3271e-03
two-level dot, ratio of singular values of J: 0.0156
WORKED EXAMPLE
U = 2.00 meV, Gamma_L = 0.15 meV, Gamma_R = 0.05 meV
T = 0.30 K, kT = 0.02585 meV
symmetric point, density times J (dimensionless):
  LL 0.09549  LR 0.05513  RR 0.03183
  eigenvalues: 0.12732 and 3.5e-18
  coupled mode (L, R): 0.8660, 0.5000
gate settings: traces of density times J and W, and W/J
  ed = -1.4 meV: J 0.15158, W -0.01516, W/J -0.1000
  ed = -1.0 meV: J 0.12732, W 0.00000, W/J 0.0000
  ed = -0.6 meV: J 0.15158, W 0.01516, W/J 0.1000
NEGLECTED EFFECTS AT THE SYMMETRIC POINT
charge-fluctuation weight: 0.0637
W/J for electrons kT above the Fermi level: -0.00646
cutoff D = 1.00 meV, thermal logarithm: 3.781
first Kondo correction to J, relative: 0.481
temperature where that correction reaches 1: 5.11 mK
second level: spacing 0.50 meV, Hund exchange 0.10 meV
  same coupling strengths, opposite sign on the right
  eigenvalues of density times J: 0.12698, -0.00103
  largest potential scattering: -0.02124
  its ratio to the exchange of the first level: -0.1668
```
